# Why metastable neutral states can make oxide-trap emission follow gate bias

**Q.** I stress a pMOS transistor with a hafnium-oxide gate stack and watch single traps discharge. Some have an emission time that hardly cares about the gate bias. Others emit much faster as I bring the gate back toward threshold. Can one kind of defect do both?

**A.** In the four-state model, yes. Take a hole trap in the SiO$_2$ interlayer with these states:

- 1, neutral and stable; 1', neutral and metastable;
- 2, positive and stable; 2', positive and metastable.

The steps 2↔2' and 1↔1' are thermal rearrangements at fixed charge. The steps 2'↔1 and 2↔1' exchange a hole with the silicon valence band, with the lattice supplying or taking up energy: nonradiative multiphonon transitions. Emission from 2 to 1 therefore has two routes, 2→2'→1 and 2→1'→1.

By emission time $\tau_e$ I mean the mean time to reach state 1 for the first time after starting in 2. "Fixed" below describes a trap whose emission time is nearly fixed, not one whose charge is permanent.

**Q.** What sets the rates of the charge-exchanging steps?

**A.** Let me take 2↔1'. I measure electron energies from the valence-band edge at the silicon interface. $E'$ is the 2/1' charge-transition level and $E_F$ the Fermi level on that scale. Along a normalized lattice coordinate $y$, with equal curvatures,

$$U_2=S'y^2,\qquad U_{1'}=S'(y-1)^2+E'.$$

The second curve includes the emitted hole at the band edge, and $S'$ is the relaxation energy. At the crossing,

$$S'y^2=S'y^2-2S'y+S'+E'\;\Rightarrow\; y=\frac{S'+E'}{2S'}.$$

The barrier from 2 is $S'y^2=(S'+E')^2/4S'$. The barrier from 1' is lower by $E'$:

$$\frac{(S'+E')^2-4S'E'}{4S'}=\frac{(S'-E')^2}{4S'}.$$

Hole capture is proportional to the surface hole density $p$. Emission carries the effective density of states $N_v$ instead. With $c$ the product of thermal velocity and cross-section,

$$k_{21'}=N_vc\,e^{-(S'+E')^2/4S'kT},\qquad k_{1'2}=p\,c\,e^{-(S'-E')^2/4S'kT}.$$

The exponents differ by $E'/kT$, and for nondegenerate holes $p=N_ve^{-E_F/kT}$. Hence

$$\frac{k_{21'}}{k_{1'2}}=\frac{N_v}{p}\,e^{-E'/kT}=e^{(E_F-E')/kT}.\tag{1}$$

The emission rate $k_{21'}$ alone does not contain $E_F$. The Fermi level comes in through recapture. The pair 2'↔1 obeys the same formulas with its own level $E_T$ and relaxation energy $S$.

**Q.** How do the two routes combine into one emission time?

**A.** Let $T_i$ be the mean time to reach 1 from state $i$. Each state waits for the inverse of its total exit rate, then continues from wherever it lands:

$$(k_{22'}+k_{21'})T_2=1+k_{22'}T_{2'}+k_{21'}T_{1'},$$

$$T_{2'}=\frac{1+k_{2'2}T_2}{A},\qquad T_{1'}=\frac{1+k_{1'2}T_2}{B},$$

where $A=k_{2'1}+k_{2'2}$ and $B=k_{1'1}+k_{1'2}$. Insert the second line in the first and collect $T_2$ on the left. Its coefficient is

$$k_{22'}\Big(1-\frac{k_{2'2}}{A}\Big)+k_{21'}\Big(1-\frac{k_{1'2}}{B}\Big)
=\underbrace{\frac{k_{22'}k_{2'1}}{A}}_{r_f}+\underbrace{\frac{k_{21'}k_{1'1}}{B}}_{r_s},$$

so that

$$\tau_e=\frac{1+k_{22'}/A+k_{21'}/B}{r_f+r_s}.\tag{2}$$

Each $r$ is the rate of entering an intermediate state times the probability of going on to 1 rather than back to 2.

**Q.** Then why is the emission time of a fixed trap nearly constant, although its second step exchanges charge?

**A.** Close the 1' route by setting $k_{21'}=0$. Equation (2) becomes

$$\tau_f=\frac{A+k_{22'}}{k_{22'}k_{2'1}}=\frac{1}{k_{22'}}\Big(1+\frac{k_{2'2}}{k_{2'1}}\Big)+\frac{1}{k_{2'1}}.\tag{3}$$

No hole density appears. The competitor of 2'→1 is the thermal return 2'→2, which needs no hole. Bias enters through $k_{2'1}$, whose barrier depends on the oxide field. If $k_{2'1}\gg k_{2'2}$ and $k_{2'1}\gg k_{22'}$, then $\tau_f\simeq1/k_{22'}$: the defect waits for a thermal rearrangement and then loses its charge quickly.

The constancy is conditional. In the opposite case, $k_{2'1}\ll k_{2'2}$ with $k_{22'}\ll k_{2'2}$, the surviving term is $k_{2'2}/(k_{22'}k_{2'1})$, and the emission time follows the field through $k_{2'1}$.

**Q.** And what changes when the trap can go through 1'?

**A.** Keep that route alone, $k_{22'}=0$. The same algebra, followed by (1), gives

$$\tau_s=\frac{B+k_{21'}}{k_{21'}k_{1'1}}=\frac1{k_{21'}}+\frac1{k_{1'1}}\Big[1+e^{(E'-E_F)/kT}\Big].\tag{4}$$

Suppose recapture beats relaxation, $k_{1'2}\gg k_{1'1}$, and $E'$ lies several $kT$ above $E_F$. Then

$$\tau_s\simeq\frac{1}{k_{1'1}}\,e^{(E'-E_F)/kT}.\tag{5}$$

States 2 and 1' exchange holes many times and come to a local equilibrium. The trap leaves this pair at the thermal rate $k_{1'1}$ times the small fraction of time it spends in 1'. That fraction follows the Fermi level exponentially.

**Q.** So it is enough that a metastable neutral state exists?

**A.** No. It must lie low enough in energy to be visited, and it must live long enough for a hole to return before relaxation. If 1' relaxed instantly, (4) would reduce to $\tau_s=1/k_{21'}$, which depends on the field but not on the hole density.

The energy condition follows from a closed cycle. Put state 1 at zero energy and 1' at $E_{1'}$. Removing an electron from the level $E_T$ to the Fermi level puts 2' at $E_F-E_T$. State 2 lies $\Delta_2$ below 2', at $E_F-E_T-\Delta_2$. The level $E'$ is the Fermi energy at which 2 and 1' are degenerate:

$$E'-E_T-\Delta_2=E_{1'}\;\Rightarrow\;E'=E_T+\Delta_2+E_{1'}.\tag{6}$$

Raising $E_{1'}$ raises $E'$ by the same amount and suppresses the second route exponentially. That turns a switching trap into a fixed one with no change to the first route.

**Q.** Why is the bias dependence strong near threshold in particular?

**A.** Gate bias moves $E'-E_F$ in two ways. Write $u=V_{FB}-V_G$, which grows as the gate becomes more negative, $\psi$ for the upward band bending in silicon, and $F$ for the SiO$_2$ field. Continuity of displacement makes the field in HfO$_2$ smaller by the ratio of permittivities, so the voltage across the stack is $F$ times the equivalent oxide thickness $d$:

$$u=\psi+Fd,\qquad d=t_{\mathrm{SiO_2}}+t_{\mathrm{HfO_2}}\frac{\kappa_{\mathrm{SiO_2}}}{\kappa_{\mathrm{HfO_2}}}.$$

A negative gate raises electron energies toward the gate, so a trap at depth $x$ in the SiO$_2$ has $E'=E'_0+exF$. The band bending lowers the Fermi level relative to the surface valence edge, $E_F=E_{F,\mathrm{bulk}}-e\psi$. With $s=d\psi/du$ and $\lambda=x/d$, the first relation gives $dF/du=(1-s)/d$, and

$$\frac{d(E'-E_F)}{du}=e\,[\lambda(1-s)+s]=e\,[\lambda+(1-\lambda)s].\tag{7}$$

Below threshold the silicon takes most of an added gate voltage, so $s$ is near one and $E'-E_F$ follows the gate almost fully. In strong inversion the holes screen the silicon, $s$ becomes small, and the derivative falls toward $e\lambda$.

The second reason is competition. At strong negative bias $E'-E_F$ is so large that the 1' route is slower than the 2' route, and the latter sets a plateau. If recapture beats relaxation, $k_{1'2}\gg k_{1'1}$, and $k_{2'1}\gg k_{2'2}$, the route rates in (2) become $r_s\simeq k_{1'1}e^{-(E'-E_F)/kT}$ and $r_f\simeq k_{22'}$. They are equal when

$$k_{1'1}e^{-(E'-E_F)/kT}=k_{22'}\;\Rightarrow\;E'-E_F=B_{22'}-B_{1'1},\tag{8}$$

where the $B$ are thermal barriers and the attempt frequencies are taken equal.

**Q.** Give me numbers for a stack like mine.

**A.** Take 1 nm SiO$_2$ and 3 nm HfO$_2$ with permittivities 3.9 and 20, at 125 °C, where $kT=0.03431$ eV. Then $d=1+3(3.9/20)=1.585$ nm, and a trap at 0.5 nm has $\lambda=0.5/1.585=0.315$. The silicon has $5\times10^{17}$ donors per cm³. Threshold is where the surface hole density equals the donor density.

At zero field I choose $E_T=-0.60$ eV, with $\Delta_2=0.37$ eV. The relaxation energies are $S=1.6$ and $S'=1.2$ eV. The thermal barriers are $B_{22'}=1.22$ eV and $B_{2'2}=B_{1'1}=0.85$ eV, all with attempt frequency $10^{13}$ s$^{-1}$. The two traps differ in $E_{1'}$ alone: 0.58 eV for the switching trap and 1.28 eV for the fixed one. By (6), the zero-field $E'$ is $-0.60+0.37+0.58=0.35$ eV for the first and 1.05 eV for the second.

| $V_G-V_{th}$ (V) | $E'-E_F$, switching (eV) | $\tau_e$, switching (s) | $\tau_e$, fixed (s) |
|---:|---:|---:|---:|
| +0.2 | 0.062 | 0.041 | 277 |
| +0.1 | 0.155 | 0.53 | 277 |
| 0 | 0.246 | 7.3 | 277 |
| −0.2 | 0.387 | 172 | 277 |
| −0.5 | 0.525 | 274 | 277 |
| −1.0 | 0.716 | 277 | 277 |

At threshold, $k_{21'}=2.42\times10^3$, $k_{1'2}=3.14\times10^6$ and $k_{1'1}=174$ s$^{-1}$. Recapture wins by a factor of $1.8\times10^4$, and the 1' route alone takes about

$$\frac{3.14\times10^6}{(2.42\times10^3)(174)}\ \mathrm{s}=7.5\ \mathrm{s}.$$

Adding the rate of the parallel 2' route, $1/7.5+1/277$ s$^{-1}$, brings this to 7.3 s.

**Q.** Does the slope agree with your electrostatic argument?

**A.** At 0.1 V below threshold, $s=0.890$, and (7) gives 0.92 eV per volt. Equation (5) then predicts $kT\ln10/(0.924\,e)=85.5$ mV of gate bias per decade of emission time. The full expression (2) gives 86.6 mV. It is slightly less steep mainly because (4) also contains the constant $1/k_{1'1}=5.7$ ms, about 1% of the 0.53 s at that bias.

At −0.5 V, $s$ has dropped to 0.139 and (7) gives 0.41 eV per volt. The 1' route alone would still slow by a decade per 0.19 V, but it no longer carries the emission. The routes are equal at −0.17 V, where $E'-E_F=0.370$ eV, as (8) requires: $1.22-0.85=0.37$ eV.

**Q.** And the fixed trap: does nothing in it respond to bias?

**A.** Its fast step does. Between threshold and −1 V, $k_{2'1}$ falls from $9.2\times10^7$ to $6.7\times10^6$ s$^{-1}$, a factor of 14. The thermal return is $k_{2'2}=174$ s$^{-1}$, so the correction in (3) is still only $174/(6.7\times10^6)=2.6\times10^{-5}$ at −1 V. The wait is $1/k_{22'}=1/0.00361$ s, or 277 s. Over the whole table the emission time varies by $3.5\times10^{-5}$ of its value in this model.

**Q.** How can I be sure that recapture is the cause, and not the field acting on the multiphonon barrier?

**A.** Change one ingredient at a time and compare threshold with 0.2 V below it. In the full model the switching trap's emission time falls by a factor of 175 between these biases.

- With 1' removed, the factor is 1.
- With relaxation 1'→1 made practically instantaneous, it is 1.16.
- With the hole density in the capture rate frozen at its threshold value, it is 1.24.

The two small factors are the field's share. The field changes by about 0.15 MV/cm, which moves the level by $0.5\ \mathrm{nm}\times0.015\ \mathrm{V/nm}=0.0075$ eV when multiplied by $e$. With the hole density frozen, the whole shift counts: $e^{0.0075/0.0343}=1.24$. With instant relaxation, what counts is the change of the barrier $(S'+E')^2/4S'$, which is $(S'+E')/2S'\simeq0.67$ of the shift: $e^{0.67\times0.0075/0.0343}=1.16$. The remaining dependence comes from the hole density.

**Q.** If the trap visits neutral 1' thousands of times, would my instrument not record emission at the first visit?

**A.** It depends on your time resolution. At threshold the first loss of charge takes about $1/k_{21'}=0.4$ ms, but each stay in 1' lasts about $1/k_{1'2}=0.3$ µs. An instrument that misses such short stays sees a charged trap until it relaxes to 1, after 7.3 s on average. A sufficiently fast one sees rapid flicker first.

Further below threshold the stays lengthen. At +0.2 V the mean passage time is 0.041 s, of which 0.036 s is spent charged. Deeper still, once $E'$ is well below $E_F$, (4) tends to $1/k_{21'}+1/k_{1'1}$. The strong Fermi-level dependence then ends, and the two times must be distinguished.

**Q.** What does this mean for stress and recovery?

**A.** At −1 V the switching trap of this model captures a hole in 5.3 s on average and emits it in 277 s, so long stress leaves it mostly charged. The capture time is an upper estimate: degeneracy and confinement of the holes push the Fermi level further below the band edge and can shorten it by a factor of ten or more. At threshold, capture takes $1.2\times10^5$ s, so an emptied trap tends to stay empty. If recovery is recorded at threshold, this trap discharges in seconds. At −0.5 V emission takes minutes, and recovery is incomplete: later recapture keeps the trap charged about 17% of the time in this model, and possibly more than half of the time once hole confinement is included. The fixed trap emits in minutes at both biases. Recovery traces taken at different gate biases are therefore not directly comparable when switching traps contribute.

**Q.** How far should I trust these numbers for a real device?

**A.** The layer thicknesses, doping and temperature are rough values in the regime of hafnium-oxide pMOS stacks; the HfO$_2$ is thick for scaled logic. The defect energies are chosen, not computed for an identified defect. A change of 0.05 eV in $B_{22'}$ alone moves the plateau by $e^{0.05/0.0343}=4.3$. The field at −1 V is 5.9 MV/cm, below a rough SiO$_2$ breakdown range of 10 to 15 MV/cm.

Several omissions were estimated one at a time, at +0.2, 0 and −1 V. The largest change at these biases is 7%, from hole confinement, for the switching trap at +0.2 V. That estimate shifts the band edge seen by the trap but does not recompute the band bending. Confinement increases the bending in inversion, and around −0.1 to −0.2 V, between the sampled biases, this can lengthen the switching trap's emission time by some tens of percent. These comparisons are at fixed gate voltage. Confinement also raises $|V_{th}|$ by roughly 0.06 to 0.11 V, depending on the hole masses. Referred to that shifted threshold, the times on the steep branch are about 5 to 20 times longer than in the table. Degenerate holes, nuclear tunnelling with 50 meV phonons in the charge-exchanging steps, conduction-band electrons and electrons from the gate each change the emission times by less than 1%. The thermal steps 2→2' and 1'→1 were kept classical. Tunnelling with 50 meV modes would speed them up by about 10% for a parabolic barrier top and by a factor of 3 to 4 for displaced oscillators with the same barriers. This acts like a lower barrier and rescales the times rather than their bias dependence. The gate estimate assumes 3 nm HfO$_2$, a tunnelling mass of 0.2 free-electron masses and a 2 eV barrier; a thinner layer or a lighter mass can raise it well above 1%.

Two assumptions matter more. First, I took the thermal barriers as independent of field. If reaching the top of the 2→2' barrier changes the dipole along the field by 0.01 $e\,$nm, the fixed trap's emission time changes by a factor of 1.16 across the table. For 0.1 $e\,$nm the exponent is ten times larger and the factor is about 4. A nearly constant emission time therefore also requires a small dipole change.

Second, I took a laterally uniform channel. In a small transistor, random dopants and other charges shift the local threshold at the trap. A shift of 50 mV that acts like gate voltage, such as a local work-function change, moves the switching trap along its steep branch by about $10^{50/87}=3.8$ in emission time. A shift of 50 mV from dopants or interface charge does less. At fixed gate voltage, less band bending means more oxide field, so $E'-E_F$ moves by only about $(1-\lambda)s\times0.05=0.030$ eV, a factor of about 2.4. The fixed trap's plateau stays put. The bias at which the drop begins therefore varies from trap to trap, even for identical defects. The numerical output lists the remaining rates and estimates.

## Numbers as computed

```
T = 398.15 K, kT = 0.03431 eV, EOT = 1.585 nm
SiO2 1.0 nm, HfO2 3.0 nm, trap depth 0.5 nm, lambda 0.315
permittivities Si 11.7, SiO2 3.9, HfO2 20.0
donors 5.0e+17, Nv 4.74e+19, Nc 4.43e+19 cm^-3, gap 1.09 eV
flat band 0.5 V, V_th = -0.445 V, psi_th 0.780 V
level N/Pm at zero field -0.6 eV, Pm above P 0.37 eV
S(N,Pm) 1.6 eV, S(P,Nm) 1.2 eV, attempts 1e+13 1/s
barriers Pm->P 0.85, P->Pm 1.22, Nm->N 0.85 eV
Nm above N: switching 0.58 eV, fixed 1.28 eV
level P/Nm at zero field: switching 0.35, fixed 1.05 eV
velocity*cross-section 3.0e-10 cm^3/s
V_G-V_th(V) EF-Ev(eV) F(MV/cm) level-EF(eV) tau_switch(s) tau_fixed(s)
  0.2    0.332    0.89    0.062     0.04146     277.2
  0.1    0.243    0.96    0.155      0.5295     277.2
  0.0    0.156    1.04    0.246       7.263     277.2
 -0.1    0.086    1.23    0.326        59.8     277.2
 -0.2    0.042    1.59    0.387       172.1     277.2
 -0.3    0.015    2.04    0.437         243     277.2
 -0.5   -0.020    3.08    0.525       274.1     277.2
 -1.0   -0.069    5.93    0.716       277.2     277.2
switching-trap rates at V_G-V_th = 0.0 V, in 1/s:
  2->1' 2.42e+03, 1'->2 3.14e+06, 1'->1 174
  2->2' 0.00361, 2'->2 174, 2'->1 9.2e+07
switching-trap rates at V_G-V_th = -1.0 V, in 1/s:
  2->1' 14.5, 1'->2 1.65e+10, 1'->1 174
  2->2' 0.00361, 2'->2 174, 2'->1 6.73e+06
fixed trap: relative spread of tau over window 3.5e-05
at 0.1 V: dpsi/d|VG| 0.890, d(level-EF)/d|VG| 0.924 eV/V
  slope: full 86.6, law 85.5 mV/decade
at -0.5 V: dpsi/d|VG| 0.139, d(level-EF)/d|VG| 0.411 eV/V
routes equal at V_G-V_th = -0.170 V, level-EF = 0.3700 eV
  barrier difference 0.3700 eV
tau(0 V)/tau(+0.2 V), switching trap:
  full model: 175.2
  no 1': 1
  instant 1'->1: 1.158
  hole density frozen: 1.24
at +0.2 V: passage 0.04146 s, charged 0.03571 s
capture time at 0.0 V: 1.23e+05 s
capture time at -1.0 V: 5.34 s
neglected effects: tau ratio at +0.2, 0, -1 V (switching | fixed)
  degeneracy: 0.996 1.000 1.000 | 1.000 1.000 1.000
  confinement: 1.074 1.001 1.006 | 1.000 1.000 1.006
  nuclear tunnelling: 0.998 1.000 1.000 | 1.000 1.000 1.000
  electrons: 1.000 1.000 1.000 | 1.000 1.000 1.000
  gate: 1.000 0.999 0.999 | 1.000 1.000 1.000
dipole step 0.01 e nm: fixed tau changes by factor 1.158 over window
```
